# Multiple steady wafer temperatures in exothermic etching with limited radical supply: a program that tests the result

```python
"""Steady wafer temperatures for exothermic radical etching with linear cooling.

Result under test: with kinetic flux kappa = kappa0*exp(-Ta/T), greatest radical
supply G, heat q per radical, cooling h*(T-T0), x = T-T0 and D = q*G/h,
  consumed flux = kappa*G/(kappa+G),  0 < x < D,
  tangency:  Ta*x*(1-x/D) = (T0+x)**2,
  three states are possible only if Ta > 4*T0 and D > 4*T0**2/(Ta-4*T0).
Units: cm, s, K, W, J; energies are entered in eV.
Material and process parameters are rough typical values for resist stripping.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

eV = const.e
kB_eV = const.k / const.e

# Inputs
barrier = 0.5              # eV
heat_eV = 4.0              # eV released per consumed O atom
n0 = 5e15                  # O atoms per cm3 outside the transport layer
diffusivity = 320.0        # cm2/s
layer = 1.0                # cm
h = 5e-3                   # W/(cm2 K)
stage_T = 340.0            # K
load = 0.05                # W/cm2, constant extra heating
kappa0 = 9e23              # 1/(cm2 s)
heat_capacity = 0.12       # J/(cm2 K), wafer
film_um = 50.0             # resist thickness
carbon_density = 5e22      # 1/cm3 in the resist
O_per_C = 2.5              # O atoms consumed per carbon removed

Ta = barrier / kB_eV
q = heat_eV * eV
g = diffusivity / layer
G = g * n0
T0 = stage_T + load / h
D = q * G / h


def flux(T, prefactor=kappa0, supply=G):
    kinetic = prefactor * np.exp(-Ta / T)
    return kinetic * supply / (kinetic + supply)


def folds(T_base, T_act, rise_max):
    """Closed-form temperature rises at the two tangencies."""
    root = np.sqrt(T_act * (T_act - 4*T_base - 4*T_base**2 / rise_max))
    denominator = 2 * (1 + T_act / rise_max)
    return ((T_act - 2*T_base - root) / denominator,
            (T_act - 2*T_base + root) / denominator)


def crossings(net):
    positive = net > 0
    return np.count_nonzero(positive[..., 1:] != positive[..., :-1], axis=-1)


def switch_point(condition, inside, outside):
    """Geometric bisection between a true and a false parameter value."""
    assert condition(inside) and not condition(outside)
    for _ in range(60):
        middle = np.sqrt(inside * outside)
        if condition(middle):
            inside = middle
        else:
            outside = middle
    return np.sqrt(inside * outside)


# Supply law against a discretized diffusion layer with a reacting surface
nodes = 41
dz = layer / (nodes - 1)
for T_test in (360.0, 430.0, 520.0):
    k_surface = kappa0 * np.exp(-Ta / T_test) / n0
    matrix = np.zeros((nodes, nodes))
    rhs = np.zeros(nodes)
    matrix[0, 0] = -diffusivity / dz - k_surface
    matrix[0, 1] = diffusivity / dz
    for i in range(1, nodes - 1):
        matrix[i, i-1:i+2] = (1, -2, 1)
    matrix[-1, -1] = 1
    rhs[-1] = n0
    density = np.linalg.solve(matrix, rhs)
    assert abs(k_surface * density[0] / flux(T_test) - 1) < 1e-8

# Ignition and extinction: counted steady states against closed-form folds
x_ign, x_ext = folds(T0, Ta, D)


def prefactor_at(x):
    return G * x / (D - x) * np.exp(Ta / (T0 + x))


k_ign, k_ext = prefactor_at(x_ign), prefactor_at(x_ext)
x_grid = np.linspace(0, D, 40001)


def has_three(prefactor):
    return crossings(q * flux(T0 + x_grid, prefactor) - h * x_grid) == 3


k_ign_counted = switch_point(has_three, kappa0, 1e25)
k_ext_counted = switch_point(has_three, kappa0, 1e22)
assert abs(k_ign_counted / k_ign - 1) < 1e-5
assert abs(k_ext_counted / k_ext - 1) < 1e-5

# Unlimited supply: loss of the cold state against its closed-form tangency
T_low = Ta / 2 * (1 - np.sqrt(1 - 4*T0/Ta))
T_high = Ta / 2 * (1 + np.sqrt(1 - 4*T0/Ta))
k_unlimited = h * (T_low - T0) / q * np.exp(Ta / T_low)
x_short = np.linspace(0, 300, 40001)


def cold_exists(prefactor):
    heating = q * prefactor * np.exp(-Ta / (T0 + x_short))
    return np.any(heating < h * x_short)


assert abs(switch_point(cold_exists, 1e23, 1e25) / k_unlimited - 1) < 1e-5
T_hot_unlimited = brentq(
    lambda T: q * kappa0 * np.exp(-Ta/T) - h * (T-T0), T_high, 1e10)

# Cusp from vanishing balance, slope and curvature
D_crit = 4 * T0**2 / (Ta - 4*T0)
T_cusp = T0 * Ta / (Ta - 2*T0)
phi_cusp = (Ta - 4*T0) / (2 * (Ta - 2*T0))
T_s, log_s, D_s = sp.symbols("T logratio D", positive=True)
balance = D_s / (1 + sp.exp(Ta/T_s - log_s)) - (T_s - T0)
cusp_function = sp.lambdify(
    (T_s, log_s, D_s),
    [balance, 100*sp.diff(balance, T_s), 10000*sp.diff(balance, T_s, 2)],
    "numpy")
cusp, _, status, _ = fsolve(
    lambda v: cusp_function(*v), [405.0, 14.2, 118.0],
    full_output=True, xtol=1e-11)
assert max(abs(np.array(cusp_function(*cusp)))) < 1e-5
assert abs(cusp[0] / T_cusp - 1) < 1e-5
assert abs(cusp[2] / D_crit - 1) < 1e-5
assert abs((cusp[0] - T0) / cusp[2] - phi_cusp) < 1e-5

# Existence criterion by scanning the prefactor for several parameter sets
s_grid = np.logspace(-9, 9, 6000)
log_ratios = np.arange(0, 30, 0.04)


def largest_count(T_base, T_act, rise_max):
    rise = rise_max * s_grid / (1 + s_grid)
    arrhenius = np.exp(-T_act / (T_base + rise))
    best = 0
    for log_ratio in log_ratios:
        ratio = np.exp(log_ratio) * arrhenius
        best = max(best, crossings(ratio/(1+ratio) - rise/rise_max))
    return best


for base, activation in ((300.0, 4000.0), (T0, Ta), (450.0, 9000.0)):
    limit = 4 * base**2 / (activation - 4*base)
    assert largest_count(base, activation, 0.8*limit) == 1
    assert largest_count(base, activation, 1.3*limit) == 3
assert largest_count(300.0, 1100.0, 1e5) == 1

# The three steady states of the example
net = q * flux(T0 + x_grid) - h * x_grid
places = np.flatnonzero((net[1:] > 0) != (net[:-1] > 0))
states = [brentq(lambda T: q*flux(T) - h*(T-T0),
                 T0+x_grid[i], T0+x_grid[i+1], xtol=1e-11)
          for i in places]
assert len(states) == 3
T_cold, T_mid, T_hot = states
assert x_ext < T_hot - T0 < D

# Upper bounds for the hot state
bounds = [D]
for _ in range(200):
    kinetic = kappa0 * np.exp(-Ta / (T0 + bounds[-1]))
    bounds.append(D / (1 + G / kinetic))
assert all(b <= a + 1e-9 for a, b in zip(bounds, bounds[1:]))
assert min(bounds) >= T_hot - T0 - 1e-8
assert abs(bounds[-1] - (T_hot - T0)) < 1e-6

# Stability from time integration


def heating_rate(t, T):
    return (q * flux(T) - h * (T - T0)) / heat_capacity


def growth(T):
    x = T - T0
    return h/heat_capacity * (Ta*x*(1-x/D)/T**2 - 1)


for offset, target in ((-1, T_cold), (1, T_hot)):
    run = solve_ivp(heating_rate, (0, 5000), [T_mid+offset],
                    method="LSODA", rtol=1e-9, atol=1e-9)
    assert run.success and abs(run.y[0, -1] - target) < 0.01
for T_state in states:
    duration = 1 / abs(growth(T_state))
    run = solve_ivp(heating_rate, (0, duration), [T_state+0.01],
                    rtol=1e-11, atol=1e-12)
    measured = np.log((run.y[0, -1] - T_state) / 0.01) / duration
    assert abs(measured / growth(T_state) - 1) < 5e-3

# Sweeps of effective coolant temperature and radical density


def base_temperature(T):
    return T - q * flux(T) / h


def density_needed(T):
    # Consumption is proportional to density at fixed wafer temperature.
    return n0 * h * (T - T0) / (q * flux(T))


def extremum(function, low, high, sign):
    result = minimize_scalar(lambda T: sign*function(T),
                             bounds=(low, high), method="bounded",
                             options={"xatol": 1e-9})
    return result.x, function(result.x)


T_a, base_ign = extremum(base_temperature, 340, 420, -1)
T_b, base_ext = extremum(base_temperature, 430, 560, 1)
assert abs(T_a - base_ign - folds(base_ign, Ta, D)[0]) < 1e-3
assert abs(T_b - base_ext - folds(base_ext, Ta, D)[1]) < 1e-3
T_c, n_ign = extremum(lambda T: density_needed(T)/n0, T0+1, T0+60, -1)
T_d, n_ext = extremum(lambda T: density_needed(T)/n0, T0+60, T0+200, 1)
assert abs(T_c - T0 - folds(T0, Ta, D*n_ign)[0]) < 1e-3
assert abs(T_d - T0 - folds(T0, Ta, D*n_ext)[1]) < 1e-3

# Extended model: radiation to the stage temperature and O recombination
recombination_heat = 2.6 * eV
T_wide = np.linspace(stage_T, 620, 2801)
prefactors = np.geomspace(2e23, 3e24, 400)


def quarter_speed(T):
    mass = 15.999 * const.atomic_mass
    return 100 * np.sqrt(8*const.k*T/(np.pi*mass)) / 4


def extended_net(T, prefactor, emissivity, gamma):
    k_etch = prefactor * np.exp(-Ta/T) / n0
    k_rec = gamma * quarter_speed(T)
    surface_density = g * n0 / (g + k_etch + k_rec)
    heating = surface_density * (q*k_etch + recombination_heat*k_rec) + load
    radiation = emissivity * const.sigma * 1e-4 * (T**4 - stage_T**4)
    return heating - h * (T-stage_T) - radiation


def extended_summary(emissivity, gamma):
    values = extended_net(T_wide, prefactors[:, None], emissivity, gamma)
    triple = prefactors[crossings(values) >= 3]
    now = extended_net(T_wide, kappa0, emissivity, gamma)
    index = np.flatnonzero((now[1:] > 0) != (now[:-1] > 0))
    temperatures = [brentq(extended_net, T_wide[i], T_wide[i+1],
                           args=(kappa0, emissivity, gamma)) for i in index]
    return triple, temperatures


triple, temperatures = extended_summary(0, 0)
assert abs(triple[0]/k_ext - 1) < 0.015
assert abs(triple[-1]/k_ign - 1) < 0.015
assert np.allclose(temperatures, states, atol=1e-5)


def removal(T):
    return flux(T) / (O_per_C*carbon_density) * 1e4 * 60


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


show("Barrier E", barrier, "eV")
show("Activation temperature Ta", Ta, "K", ".1f")
show("Heat per O atom q", heat_eV, "eV")
show("O density n0", n0, "cm^-3")
show("Transport conductance g", g, "cm/s")
show("Supply limit G", G, "cm^-2 s^-1")
show("Kinetic prefactor kappa0", kappa0, "cm^-2 s^-1")
show("Cooling coefficient h", h, "W/(cm2 K)")
show("Stage temperature Tc", stage_T, "K")
show("Constant heat load P", load, "W/cm2")
show("Effective coolant temperature T0", T0, "K")
show("Greatest reaction heating qG", q*G, "W/cm2")
show("Greatest rise D", D, "K", ".2f")
show("Upper temperature bound T0+D", T0+D, "K", ".2f")
show("Critical rise Dc", D_crit, "K", ".2f")
show("Cusp temperature", T_cusp, "K", ".2f")
show("Cusp supply fraction", phi_cusp, "(dimensionless)")
show("Least barrier, unlimited supply", 4*T0*kB_eV, "eV")
show("Least barrier, this supply", 4*T0*(1+T0/D)*kB_eV, "eV")
print(f"Fold rises, ignition and extinction: {x_ign:.2f}, {x_ext:.2f} K")
print(f"Fold kappa0, ignition and extinction: {k_ign:.4g}, {k_ext:.4g} cm^-2 s^-1")
for name, T in zip(("Cold", "Middle", "Hot"), states):
    print(f"{name} state: T={T:.2f} K, supply fraction={(T-T0)/D:.4f}, "
          f"removal={removal(T):.3f} um/min, growth rate={growth(T):.5f} 1/s")
print("First three bounds on hot T:",
      ", ".join(f"{T0+b:.2f}" for b in bounds[:3]), "K")
print(f"Unlimited-supply fold temperatures: {T_low:.2f}, {T_high:.1f} K")
show("Unlimited-supply ignition kappa0", k_unlimited, "cm^-2 s^-1")
show("Unlimited-supply hot root", T_hot_unlimited, "K (unphysical)")
print(f"T0 at ignition and extinction: {base_ign:.2f}, {base_ext:.2f} K")
print(f"O density at ignition and extinction: {n0*n_ign:.4g}, {n0*n_ext:.4g} cm^-3")
show("Recombination heat per O atom", recombination_heat/eV, "eV")
for emissivity, gamma in ((0.5, 0), (0, 3e-4), (0.5, 3e-4), (0.5, 1e-3)):
    triple, temperatures = extended_summary(emissivity, gamma)
    window = (f"{triple[0]:.3g} to {triple[-1]:.3g} cm^-2 s^-1"
              if len(triple) else "none in scan")
    listed = ", ".join(f"{T:.1f}" for T in temperatures)
    print(f"Emissivity {emissivity}, recombination probability {gamma}: "
          f"scanned three-state kappa0 {window}; T = {listed} K")
radiated = 0.5 * const.sigma * 1e-4 * (T_hot**4 - stage_T**4)
show("Radiation at linear-model hot T, emissivity 0.5", radiated, "W/cm2")
film_drop = q * flux(T_hot) * film_um * 1e-4 / 2e-3
show("Film temperature drop, conductivity 0.002 W/(cm K)", film_drop, "K")
show("Resist thickness", film_um, "um")
show("Resist carbon density", carbon_density, "cm^-3")
show("O atoms consumed per C", O_per_C, "(dimensionless)")
show("Wafer heat capacity", heat_capacity, "J/(cm2 K)")
show("Film lifetime at hot rate", film_um/removal(T_hot)*60, "s")
show("Thermal time C/h", heat_capacity/h, "s")
rise_per_um = q * O_per_C * carbon_density * 1e-4 / heat_capacity
show("Adiabatic wafer rise per um resist, constant heat capacity", rise_per_um, "K/um")
show("Least resist to heat wafer T0 to hot T, constant heat capacity", (T_hot-T0)/rise_per_um, "um")
spread = np.sqrt(1.0 * 0.0725 / h)
show("Lateral length, 0.0725 cm Si at 1 W/(cm K)", spread, "cm")
gas_factor = ((T0 + T_hot) / (2*T0))**0.75
show("Gas-layer transport factor, mean T to power 0.75", gas_factor, "(ratio)")
probability = kappa0*np.exp(-Ta/T_hot) / (n0*quarter_speed(T_hot))
show("Implied reaction probability at hot T", probability, "(dimensionless)")
print("verified")
```

Printed output:

```
Barrier E: 0.5 eV
Activation temperature Ta: 5802.3 K
Heat per O atom q: 4 eV
O density n0: 5e+15 cm^-3
Transport conductance g: 320 cm/s
Supply limit G: 1.6e+18 cm^-2 s^-1
Kinetic prefactor kappa0: 9e+23 cm^-2 s^-1
Cooling coefficient h: 0.005 W/(cm2 K)
Stage temperature Tc: 340 K
Constant heat load P: 0.05 W/cm2
Effective coolant temperature T0: 350 K
Greatest reaction heating qG: 1.025 W/cm2
Greatest rise D: 205.08 K
Upper temperature bound T0+D: 555.08 K
Critical rise Dc: 111.31 K
Cusp temperature: 398.02 K
Cusp supply fraction: 0.4314 (dimensionless)
Least barrier, unlimited supply: 0.1206 eV
Least barrier, this supply: 0.3265 eV
Fold rises, ignition and extinction: 28.76, 145.42 K
Fold kappa0, ignition and extinction: 1.174e+24, 4.758e+23 cm^-2 s^-1
Cold state: T=361.78 K, supply fraction=0.0574, removal=0.441 um/min, growth rate=-0.02116 1/s
Middle state: T=412.61 K, supply fraction=0.3053, removal=2.345 um/min, growth rate=0.02010 1/s
Hot state: T=539.23 K, supply fraction=0.9227, removal=7.086 um/min, growth rate=-0.02951 1/s
First three bounds on hot T: 555.08, 543.18, 540.34 K
Unlimited-supply fold temperatures: 374.12, 5428.1 K
Unlimited-supply ignition kappa0: 1.023e+24 cm^-2 s^-1
Unlimited-supply hot root: 1.154e+08 K (unphysical)
T0 at ignition and extinction: 356.71, 324.06 K
O density at ignition and extinction: 6.313e+15, 4.112e+15 cm^-3
Recombination heat per O atom: 2.6 eV
Emissivity 0.5, recombination probability 0: scanned three-state kappa0 7.93e+23 to 1.37e+24 cm^-2 s^-1; T = 358.4, 435.6, 488.6 K
Emissivity 0, recombination probability 0.0003: scanned three-state kappa0 4.77e+23 to 1.11e+24 cm^-2 s^-1; T = 365.5, 410.7, 539.1 K
Emissivity 0.5, recombination probability 0.0003: scanned three-state kappa0 7.93e+23 to 1.3e+24 cm^-2 s^-1; T = 361.3, 434.7, 488.4 K
Emissivity 0.5, recombination probability 0.001: scanned three-state kappa0 7.93e+23 to 1.18e+24 cm^-2 s^-1; T = 368.1, 432.4, 487.8 K
Radiation at linear-model hot T, emissivity 0.5: 0.2018 W/cm2
Film temperature drop, conductivity 0.002 W/(cm K): 2.365 K
Resist thickness: 50 um
Resist carbon density: 5e+22 cm^-3
O atoms consumed per C: 2.5 (dimensionless)
Wafer heat capacity: 0.12 J/(cm2 K)
Film lifetime at hot rate: 423.3 s
Thermal time C/h: 24 s
Adiabatic wafer rise per um resist, constant heat capacity: 66.76 K/um
Least resist to heat wafer T0 to hot T, constant heat capacity: 2.835 um
Lateral length, 0.0725 cm Si at 1 W/(cm K): 3.808 cm
Gas-layer transport factor, mean T to power 0.75: 1.197 (ratio)
Implied reaction probability at hot T: 0.1809 (dimensionless)
verified
```
